# Corner and centre temperatures of a uniformly heated square: verification in Python

```python
"""Result under test: a uniform flux q enters a half-space of conductivity k
through a square of side a; the rest of the surface is insulated. In steady
state the surface temperature rise at a corner is half that at the centre.
Lengths are in micrometres. Functions named *_length return (rise)*k/q, which
is a length. Coordinates x, y start at the centre of the heated patch.
The half-space is then compared with a finite die, a transient, and
a conductivity that falls with temperature.
"""
import numpy as np
from scipy.integrate import quad, solve_bvp
from scipy.special import erf


def steady_length(x, y, half_x, half_y):
    """Sum of point-source rises 1/(2 pi r) over a heated rectangle.
    The integral along y is done analytically, that along x numerically."""
    def strip(source_x):
        gap = abs(source_x - x)
        return np.arcsinh((half_y - y) / gap) + np.arcsinh((half_y + y) / gap)
    breaks = [x] if abs(x) < half_x else None
    value = quad(strip, -half_x, half_x, points=breaks, limit=200)[0]
    return value / (2 * np.pi)


def transient_length(x, y, half, diffusion_length):
    """Heat-equation solution after switch-on; diffusion_length=sqrt(4 D t)."""
    def spread(s):
        part_x = 0.5 * (erf((half - x) / s) + erf((half + x) / s))
        part_y = 0.5 * (erf((half - y) / s) + erf((half + y) / s))
        return part_x * part_y
    if np.isinf(diffusion_length):
        value = (quad(spread, 0, 2 * half, limit=200)[0]
                 + quad(spread, 2 * half, np.inf, limit=200)[0])
    else:
        value = quad(spread, 0, diffusion_length, limit=200)[0]
    return value / np.sqrt(np.pi)


def layer_corner_length(side, depth, count=4000):
    """Corner of a square on a wide layer with an ideal sink at its base,
    from alternating images; half the last term speeds convergence."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    angle = (nodes + 1) * np.pi / 8
    weights = weights * np.pi / 8
    reach2 = (side / np.cos(angle))**2
    order = np.arange(count + 1)
    z = 2 * depth * order[:, None]
    patch = 2 * (reach2 / (np.sqrt(reach2 + z**2) + z)) @ weights
    sign = 2.0 * (-1.0)**order
    sign[0] = 1.0
    sign[-1] *= 0.5
    return np.sum(sign * patch) / (2 * np.pi)


def mode_response(kappa, depth, base_length):
    """Surface rise of one lateral mode; base_length = k * base resistance."""
    t = np.tanh(kappa * depth)
    return (t + kappa * base_length) / (kappa * (1 + kappa * base_length * t))


def die_lengths(half, width, depth, base_length, modes=2000):
    """Centre and corner of a square in the middle of a die with insulated
    side walls, from a double cosine series."""
    wave = 2 * np.pi * np.arange(modes + 1) / width
    coefficient = np.empty(modes + 1)
    coefficient[0] = 2 * half / width
    coefficient[1:] = 4 * np.sin(wave[1:] * half) / (width * wave[1:])
    kappa = np.hypot(wave[:, None], wave[None, :])
    kappa[0, 0] = 1.0
    response = mode_response(kappa, depth, base_length)
    response[0, 0] = depth + base_length
    at_corner = coefficient * np.cos(wave * half)
    return (coefficient @ response @ coefficient,
            at_corner @ response @ at_corner)


# Chosen inputs: rough typical values for a hot spot on a bulk silicon die
side = 100.0                 # um
half = side / 2
flux = 1.0e7                 # W/m^2
k = 120.0                    # W/(m K)
base_temperature = 350.0     # K
k_exponent = 1.3             # k proportional to T**(-k_exponent)
heat_capacity = 1.7e6        # J/(m^3 K)
die_width, die_depth = 4000.0, 500.0   # um
base_resistance = 2.0e-5     # m^2 K/W, interface plus cooler
free_path = 0.3              # um, phonons
top_transfer = 1000.0        # W/(m^2 K), heat lost through the top
kelvin = flux / k * 1e-6     # K per um of rise length
power = flux * (side * 1e-6)**2

# The theorem, by direct quadrature at both points
centre = steady_length(0, 0, half, half)
corner = steady_length(half, half, half, half)
small_corner = steady_length(half / 2, half / 2, half / 2, half / 2)
assert abs(corner / centre - 0.5) < 1e-7
assert abs(centre / (4 * small_corner) - 1) < 1e-7
assert abs(corner / (2 * small_corner) - 1) < 1e-7
# Scaling at a point without symmetry
assert abs(steady_length(26, 54, side, side)
           / steady_length(13, 27, half, half) - 2) < 1e-6
# Closed form from polar coordinates
assert abs(corner / (side * np.log(1 + np.sqrt(2)) / np.pi) - 1) < 1e-7
# Rectangle three times as long as wide
rectangle_ratio = (steady_length(3 * half, half, 3 * half, half)
                   / steady_length(0, 0, 3 * half, half))
assert abs(rectangle_ratio - 0.5) < 1e-7
# Late-time limit of the heat equation
late_centre = transient_length(0, 0, half, np.inf)
late_corner = transient_length(half, half, half, np.inf)
assert abs(late_centre / centre - 1) < 1e-6
assert abs(late_corner / corner - 1) < 1e-6

# Same power squeezed into the inner square of half the side
uneven_centre = 4 * steady_length(0, 0, half / 2, half / 2)
uneven_corner = 4 * steady_length(half, half, half / 2, half / 2)
uneven_ratio = uneven_corner / uneven_centre
assert uneven_ratio < 0.45

# Transient
diffusivity = k / heat_capacity
times = [1e-6, 1e-5, 1e-4, 1e-3, 1e-2]
transient = []
for t in times:
    reach = np.sqrt(4 * diffusivity * t) * 1e6
    transient.append((t, reach, transient_length(0, 0, half, reach),
                      transient_length(half, half, half, reach)))
transient_ratios = [row[3] / row[2] for row in transient]
assert abs(transient_ratios[0] - 0.25) < 0.005
assert all(np.diff(transient_ratios) > 0) and transient_ratios[-1] < 0.5

# Wide layer on an ideal sink: thin and thick limits
layer_table = []
for relative_depth in [0.05, 0.5, 1.0, 5.0, 50.0]:
    depth = relative_depth * side
    mid = 4 * layer_corner_length(half, depth)
    edge = layer_corner_length(side, depth)
    layer_table.append((relative_depth, edge / mid))
    if relative_depth == 0.05:
        assert abs(mid / depth - 1) < 1e-4   # straight-down heat flow
assert abs(layer_table[0][1] - 0.25) < 1e-4
assert abs(layer_table[-1][1] - 0.5) < 0.005

# Finite die on an ideal sink: images against cosine series
image_centre = 4 * layer_corner_length(half, die_depth)
image_corner = layer_corner_length(side, die_depth)
sink_centre, sink_corner = die_lengths(half, die_width, die_depth, 0.0)
# tolerance: the cosine series is cut at a finite wave number
assert abs(sink_centre / image_centre - 1) < 1e-3
assert abs(sink_corner / image_corner - 1) < 1e-3
shift_estimate = side**2 * np.log(2) / (2 * np.pi * die_depth)
assert abs((centre - image_centre) / shift_estimate - 1) < 0.01
assert abs((corner - image_corner) / shift_estimate - 1) < 0.01

# Die with a resistive base; the mode response is checked by solving its ODE
base_length = k * base_resistance * 1e6
kappa_test, depth_test, base_test = 3.0, 0.5, base_length / 1000   # in mm
grid = np.linspace(0, depth_test, 50)
ode = solve_bvp(lambda z, u: np.vstack((u[1], kappa_test**2 * u[0])),
                lambda top, low: np.array([top[1] + 1,
                                           low[1] + low[0] / base_test]),
                grid, np.ones((2, grid.size)), tol=1e-8)
assert ode.success
assert abs(ode.sol(0)[0]
           / mode_response(kappa_test, depth_test, base_test) - 1) < 1e-5
real_centre, real_corner = die_lengths(half, die_width, die_depth, base_length)
assert real_corner / real_centre > sink_corner / sink_centre


# Conductivity falling with temperature
def true_rise(theta):
    """Temperature rise for a given transformed rise theta=int k dT / k0."""
    p = k_exponent - 1
    return base_temperature * ((1 - p * theta / base_temperature)**(-1 / p) - 1)


def point_source_rise(r):
    return true_rise(power / (2 * np.pi * k * r))


for r in [20e-6, 60e-6]:     # the same power must cross every hemisphere
    step = 1e-3 * r
    slope = (point_source_rise(r + step) - point_source_rise(r - step)) / (2 * step)
    local_k = k * (1 + point_source_rise(r) / base_temperature)**(-k_exponent)
    assert abs(-2 * np.pi * r**2 * local_k * slope / power - 1) < 1e-5
varying_centre = true_rise(centre * kelvin)
varying_corner = true_rise(corner * kelvin)

print(f"side of heated square: {side:.0f} um")
print(f"flux: {flux / 1e7:.1f} kW/cm^2; total power: {power:.3f} W")
print(f"conductivity: {k:.0f} W/(m K) at {base_temperature:.0f} K")
print(f"flux/conductivity: {kelvin:.5f} K/um")
print(f"centre rise * k/(q a): {centre / side:.6f}")
print(f"corner rise * k/(q a): {corner / side:.6f}")
print(f"half-space centre rise: {centre * kelvin:.4f} K")
print(f"half-space corner rise: {corner * kelvin:.4f} K")
print(f"corner rise of one quarter square: {small_corner * kelvin:.4f} K")
print(f"corner/centre, square: {corner / centre:.8f}")
print(f"corner/centre, 3:1 rectangle: {rectangle_ratio:.8f}")
print(f"late-time heat equation, centre: {late_centre * kelvin:.4f} K")
print(f"late-time heat equation, corner: {late_corner * kelvin:.4f} K")
print(f"corner/centre, power in inner half-side square: {uneven_ratio:.4f}")
print(f"heat capacity: {heat_capacity / 1e6:.2f} J/(cm^3 K)")
print(f"diffusivity: {diffusivity * 1e4:.3f} cm^2/s")
print("half-space after switch-on:")
for t, reach, mid, edge in transient:
    print(f" t={t * 1e6:.0f} us, length={reach:.1f} um, centre={mid * kelvin:.3f} K,"
          f" corner={edge * kelvin:.3f} K, ratio={edge / mid:.4f}")
print("wide layer on ideal sink, depth/side and corner/centre:")
for relative_depth, ratio in layer_table:
    print(f" {relative_depth:.2f}  {ratio:.4f}")
print(f"die width: {die_width / 1000:.1f} mm; depth: {die_depth / 1000:.1f} mm")
print(f"ideal-sink shift estimate: {shift_estimate * kelvin:.4f} K")
print(f"die on ideal sink, images, centre: {image_centre * kelvin:.4f} K")
print(f"die on ideal sink, images, corner: {image_corner * kelvin:.4f} K")
print(f"die on ideal sink, series, centre: {sink_centre * kelvin:.4f} K")
print(f"die on ideal sink, series, corner: {sink_corner * kelvin:.4f} K")
print(f"die on ideal sink, corner/centre: {image_corner / image_centre:.4f}")
print(f"base resistance: {base_resistance * 1e6:.0f} mm^2 K/W")
print(f"mean base rise: {power * base_resistance / (die_width * 1e-6)**2:.4f} K")
print(f"die on resistive base, centre: {real_centre * kelvin:.4f} K")
print(f"die on resistive base, corner: {real_corner * kelvin:.4f} K")
print(f"die on resistive base, corner/centre: {real_corner / real_centre:.4f}")
print(f"exponent of falling conductivity: {k_exponent:.1f}")
print(f"falling conductivity, centre: {varying_centre:.4f} K")
print(f"falling conductivity, corner: {varying_corner:.4f} K")
print(f"falling conductivity, corner/centre: {varying_corner / varying_centre:.4f}")
print(f"phonon free path: {free_path:.1f} um; q*path/k: {free_path * kelvin:.3f} K")
print(f"top heat transfer: {top_transfer:.0f} W/(m^2 K)")
print(f"top/base heat conductance: {top_transfer * base_resistance:.3f}")
print("every check passed")
```

Printed output:

```
side of heated square: 100 um
flux: 1.0 kW/cm^2; total power: 0.100 W
conductivity: 120 W/(m K) at 350 K
flux/conductivity: 0.08333 K/um
centre rise * k/(q a): 0.561100
corner rise * k/(q a): 0.280550
half-space centre rise: 4.6758 K
half-space corner rise: 2.3379 K
corner rise of one quarter square: 1.1690 K
corner/centre, square: 0.50000000
corner/centre, 3:1 rectangle: 0.50000000
late-time heat equation, centre: 4.6758 K
late-time heat equation, corner: 2.3379 K
corner/centre, power in inner half-side square: 0.2056
heat capacity: 1.70 J/(cm^3 K)
diffusivity: 0.706 cm^2/s
half-space after switch-on:
 t=1 us, length=16.8 um, centre=0.790 K, corner=0.198 K, ratio=0.2500
 t=10 us, length=53.1 um, centre=2.302 K, corner=0.624 K, ratio=0.2709
 t=100 us, length=168.0 um, centre=3.802 K, corner=1.511 K, ratio=0.3974
 t=1000 us, length=531.4 um, centre=4.395 K, corner=2.058 K, ratio=0.4684
 t=10000 us, length=1680.3 um, centre=4.587 K, corner=2.249 K, ratio=0.4903
wide layer on ideal sink, depth/side and corner/centre:
 0.05  0.2500
 0.50  0.3241
 1.00  0.3976
 5.00  0.4797
 50.00  0.4980
die width: 4.0 mm; depth: 0.5 mm
ideal-sink shift estimate: 0.1839 K
die on ideal sink, images, centre: 4.4922 K
die on ideal sink, images, corner: 2.1548 K
die on ideal sink, series, centre: 4.4920 K
die on ideal sink, series, corner: 2.1548 K
die on ideal sink, corner/centre: 0.4797
base resistance: 20 mm^2 K/W
mean base rise: 0.1250 K
die on resistive base, centre: 4.7625 K
die on resistive base, corner: 2.4243 K
die on resistive base, corner/centre: 0.5090
exponent of falling conductivity: 1.3
falling conductivity, centre: 4.7167 K
falling conductivity, corner: 2.3481 K
falling conductivity, corner/centre: 0.4978
phonon free path: 0.3 um; q*path/k: 0.025 K
top heat transfer: 1000 W/(m^2 K)
top/base heat conductance: 0.020
every check passed
```
